# Which angular law should diffuse reemission follow in an inert trench?: test program

```python
"""Diffuse reemission in an inert trench: cosine law against uniform solid angle.

Result under test: memoryless emission with density cos(theta)/pi keeps the
arrival flux uniform in a closed trench; density 1/(2 pi) breaks detailed
balance, over-supplies the ends of a deep trench and makes the flux diverge
as distance**(-1/3) at right-angled corners.
Symbols: theta = angle from the wall normal, phi = its in-plane projection,
aspect = depth/width. Lengths in the solver are in units of the trench width.
Walls, counterclockwise: 0 bottom, 1 right, 2 lid or mouth, 3 left.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(20)
TANGENT = np.array([[1.0, 0.0], [0.0, 1.0], [-1.0, 0.0], [0.0, -1.0]])
NORMAL = np.array([[0.0, 1.0], [-1.0, 0.0], [0.0, -1.0], [1.0, 0.0]])


def wall_starts(aspect):
    return np.array([[0.0, 0.0], [1.0, 0.0], [1.0, aspect], [0.0, aspect]])


def wall_nodes(length):
    """Panel edges, refined geometrically towards both corners."""
    half = [0.0, 1e-7]
    while half[-1] < 0.5 * length - 0.1:
        half.append(half[-1] + min(0.25 * half[-1], 0.1))
    half.append(0.5 * length)
    half = np.array(half)
    return np.concatenate([half, length - half[::-1][1:]])


class Trench:
    """Panel-to-panel transfer probabilities from subtended angles."""

    def __init__(self, aspect):
        self.aspect = aspect
        starts = wall_starts(aspect)
        lower, upper, wall = [], [], []
        for k, length in enumerate([1.0, aspect, 1.0, aspect]):
            nodes = wall_nodes(length)
            lower.append(nodes[:-1])
            upper.append(nodes[1:])
            wall.append(np.full(len(nodes) - 1, k))
        self.lower = np.concatenate(lower)
        self.upper = np.concatenate(upper)
        self.wall = np.concatenate(wall)
        self.size = self.upper - self.lower
        self.middle = 0.5 * (self.lower + self.upper)
        tang, norm = TANGENT[self.wall], NORMAL[self.wall]
        first = starts[self.wall] + self.lower[:, None] * tang
        last = starts[self.wall] + self.upper[:, None] * tang
        count = len(self.wall)
        self.uniform = np.zeros((count, count))
        self.cosine = np.zeros((count, count))
        different = self.wall[:, None] != self.wall[None, :]
        for node, weight in zip(*np.polynomial.legendre.leggauss(5)):
            s = self.middle + 0.5 * node * self.size
            point = starts[self.wall] + s[:, None] * tang

            def angle(end):
                dx = end[None, :, 0] - point[:, None, 0]
                dy = end[None, :, 1] - point[:, None, 1]
                along = dx * tang[:, None, 0] + dy * tang[:, None, 1]
                away = dx * norm[:, None, 0] + dy * norm[:, None, 1]
                return np.arctan2(along, away)

            phi_first, phi_last = angle(first), angle(last)
            turn = (phi_first - phi_last) / np.pi
            sine = 0.5 * (np.sin(phi_first) - np.sin(phi_last))
            self.uniform += 0.5 * weight * np.where(different, turn, 0.0)
            self.cosine += 0.5 * weight * np.where(different, sine, 0.0)

    def closed_flux(self, transfer):
        """Stationary flux with perimeter mean 1, all four walls emitting."""
        system = np.eye(len(self.size)) - transfer.T
        system[-1] = 1.0
        right = np.zeros(len(self.size))
        right[-1] = self.size.sum()
        return np.linalg.solve(system, right) / self.size

    def open_flux(self, transfer, loss=0.0, bottom_source=False):
        """Flux on solid walls for unit flux from the mouth or onto bottom."""
        solid = self.wall != 2
        if bottom_source:
            source = np.where(self.wall == 0, self.size, 0.0)[solid]
        else:
            mouth = ~solid
            source = self.size[mouth] @ self.cosine[np.ix_(mouth, solid)]
        inner = transfer[np.ix_(solid, solid)]
        system = np.eye(solid.sum()) - (1.0 - loss) * inner.T
        flux = np.zeros(len(self.size))
        flux[solid] = np.linalg.solve(system, source) / self.size[solid]
        return flux

    def mean(self, flux, k):
        chosen = self.wall == k
        return np.sum((flux * self.size)[chosen]) / self.size[chosen].sum()

    def corner_mean(self, flux, reach):
        """Mean bottom flux within a distance reach of the left corner."""
        chosen = self.wall == 0
        edges = np.concatenate([[0.0], self.upper[chosen]])
        total = np.concatenate([[0.0], np.cumsum((flux * self.size)[chosen])])
        return np.interp(reach, edges, total) / reach

    def at(self, flux, k, s):
        chosen = self.wall == k
        return np.interp(s, self.middle[chosen], flux[chosen])

    def panel(self, k, s):
        return np.flatnonzero((self.wall == k) & (self.lower <= s)
                              & (s < self.upper))[0]


def trace(aspect, cosine_law, mouth=False, mirror=0.0):
    """Three-dimensional ray tracing: wall fluxes, corner flux, mean flight."""
    particles, bounces, discard = 20000, 500, 100
    starts = wall_starts(aspect)
    lengths = np.array([1.0, aspect, 1.0, aspect])
    wall = rng.choice(4, size=particles, p=lengths / lengths.sum())
    s = rng.random(particles) * lengths[wall]
    hits, corner_hits, path = np.zeros(4), 0, 0.0
    back_normal = back_along = None
    for step in range(bounces):
        draw = 1.0 - rng.random(particles)
        if cosine_law:
            cos_theta = np.sqrt(draw)
        elif mouth:
            cos_theta = np.where(wall == 2, np.sqrt(draw), draw)
        else:
            cos_theta = draw
        azimuth = 2 * np.pi * rng.random(particles)
        along = np.sqrt(1.0 - cos_theta**2) * np.cos(azimuth)
        if mirror > 0 and step > 0:
            specular = rng.random(particles) < mirror
            cos_theta = np.where(specular, back_normal, cos_theta)
            along = np.where(specular, back_along, along)
        pos = starts[wall] + s[:, None] * TANGENT[wall]
        ray = cos_theta[:, None] * NORMAL[wall] + along[:, None] * TANGENT[wall]
        with np.errstate(divide="ignore", invalid="ignore"):
            t_x = np.where(ray[:, 0] > 0, 1.0 - pos[:, 0], -pos[:, 0]) / ray[:, 0]
            t_y = np.where(ray[:, 1] > 0, aspect - pos[:, 1], -pos[:, 1]) / ray[:, 1]
        side = t_x < t_y
        flight = np.where(side, t_x, t_y)
        wall = np.where(side, np.where(ray[:, 0] > 0, 1, 3),
                        np.where(ray[:, 1] > 0, 2, 0))
        landing = pos + flight[:, None] * ray
        s = np.sum((landing - starts[wall]) * TANGENT[wall], axis=1)
        s = np.clip(s, 0.0, lengths[wall])
        back_normal = -np.sum(ray * NORMAL[wall], axis=1)
        back_along = np.sum(ray * TANGENT[wall], axis=1)
        if step >= discard:
            hits += np.bincount(wall, minlength=4)
            corner_hits += np.sum((wall == 0) & ((s < 0.1) | (s > 0.9)))
            path += flight.sum()
        if mouth:
            s = np.where(wall == 2, rng.random(particles), s)
    scale = hits[2] if mouth else hits.sum() / lengths.sum()
    return hits / lengths / scale, corner_hits / 0.2 / scale, path / hits.sum()


# Arrival angles of an isotropic gas, found by moving particles to a wall.
gas_cos = rng.random(1000000)
gas_depth = rng.random(1000000)
arrival_cos = gas_cos[gas_cos > gas_depth].mean()
cosine_cos = np.sqrt(rng.random(1000000)).mean()
uniform_cos = rng.random(1000000).mean()
assert abs(arrival_cos - 2 / 3) < 0.002
assert abs(arrival_cos - cosine_cos) < 0.002
assert abs(arrival_cos - uniform_cos) > 0.1

# Closed trenches of several aspect ratios.
aspects = [1.0, 2.0, 5.0, 10.0, 20.0]
scan = []
for aspect in aspects:
    trench = Trench(aspect)
    assert np.allclose(trench.uniform.sum(axis=1), 1.0, atol=1e-9)
    assert np.allclose(trench.cosine.sum(axis=1), 1.0, atol=1e-9)
    good = trench.closed_flux(trench.cosine)
    assert np.max(np.abs(good - 1.0)) < 1e-4
    false = trench.closed_flux(trench.uniform)
    bounced = (trench.size @ trench.uniform)[trench.wall == 0].sum()
    formula = (2 / np.pi) * ((1 + aspect) * np.arctan(1 / aspect)
                             + 0.5 * np.log(1 + aspect**2)
                             - 0.5 * aspect * np.log(1 + aspect**-2))
    assert abs(bounced - formula) < 1e-5
    ratio = trench.mean(false, 0) / trench.mean(false, 1)
    scan.append((aspect, bounced, ratio))
    if aspect == 1.0:
        square_centre = trench.at(false, 0, 0.5)
        assert abs(ratio - 1.0) < 1e-5 and square_centre < 0.95
    if aspect == 10.0:
        deep, deep_false, deep_good = trench, false, good
assert np.all(np.diff([row[2] for row in scan]) > 0)
large_aspect_estimate = (2 / np.pi) * (1 + np.log(20.0))
assert abs(large_aspect_estimate / scan[-1][1] - 1) < 0.02

# Three-wall cycle: a ratio other than one excludes detailed balance.
i_left = deep.panel(3, deep.aspect - 2.0)
i_bottom, i_right = deep.panel(0, 0.3), deep.panel(1, 0.6)


def cycle_ratio(p):
    forward = p[i_left, i_bottom] * p[i_bottom, i_right] * p[i_right, i_left]
    reverse = p[i_left, i_right] * p[i_right, i_bottom] * p[i_bottom, i_left]
    return forward / reverse


height_left = deep.aspect - deep.middle[i_left]
x_bottom, height_right = deep.middle[i_bottom], deep.middle[i_right]
cycle_formula = height_left * (1 - x_bottom) / (x_bottom * height_right)
cycle_uniform, cycle_cosine = cycle_ratio(deep.uniform), cycle_ratio(deep.cosine)
assert abs(cycle_uniform / cycle_formula - 1) < 0.03  # finite panel size
assert abs(cycle_cosine - 1) < 1e-5

# Corner exponent: quadrature of the condition, then slope of the solution.
for p in (0.2, 1 / 3, 0.5):
    integral = quad(lambda u: np.exp((1 - p) * u) / (2 * np.pi * np.cosh(u)),
                    -60, 100, limit=300, points=[0.0])[0]
    assert abs(integral - 1 / (2 * np.sin(np.pi * p / 2))) < 1e-6
near = (deep.wall == 0) & (deep.middle > 1e-5) & (deep.middle < 1e-3)
slope = np.polyfit(np.log(deep.middle[near]), np.log(deep_false[near]), 1)[0]
assert abs(slope + 1 / 3) < 0.01

# Ray tracing against panel results; tolerances cover sampling noise.
rays_good, rays_good_corner, flight_mean = trace(10.0, True)
assert np.all(np.abs(rays_good - 1) < 0.03) and abs(rays_good_corner - 1) < 0.04
flight_formula = 2 * deep.aspect / (1 + deep.aspect)
assert abs(flight_mean / flight_formula - 1) < 0.02
rays_mirror = trace(10.0, True, mirror=0.3)[0]
assert np.all(np.abs(rays_mirror - 1) < 0.04)
rays_false, rays_false_corner, _ = trace(10.0, False)
panel_false = np.array([deep.mean(deep_false, k) for k in range(4)])
assert np.all(np.abs(rays_false / panel_false - 1) < 0.03)
panel_corner = deep.corner_mean(deep_false, 0.1)
assert abs(rays_false_corner / panel_corner - 1) < 0.03

# Open trench fed by an isotropic gas.
open_good = deep.open_flux(deep.cosine)
solid = deep.wall != 2
assert np.max(np.abs(open_good[solid] - 1)) < 1e-4
open_false = deep.open_flux(deep.uniform)
open_bottom, open_side = deep.mean(open_false, 0), deep.mean(open_false, 1)
rays_open = trace(10.0, False, mouth=True)[0]
assert abs(rays_open[0] / open_bottom - 1) < 0.03
assert abs(rays_open[1] / open_side - 1) < 0.03
assert abs(open_side - 1) > 0.1

# Argon neutrals in a silicon trench; plasma and surface values are rough.
width_nm, depth_nm = 50.0, 500.0
assert depth_nm / width_nm == deep.aspect
pressure_mtorr, gas_K, wall_K = 10.0, 400.0, 300.0
pressure = pressure_mtorr * 1e-3 * const.torr
mass = 39.95 * const.atomic_mass
flux_in = pressure / np.sqrt(2 * np.pi * mass * const.k * gas_K) * 1e-4
diameter_nm = 0.37
free_path_nm = (const.k * gas_K / (np.sqrt(2) * np.pi * (diameter_nm * 1e-9)**2
                                 * pressure)) * 1e9
visit_path_nm = flight_mean * width_nm * 2 * (1 + deep.aspect)
assert abs(visit_path_nm / (4 * depth_nm) - 1) < 0.02
plasma_density, electron_eV = 5e10, 3.0
bohm_cm_s = np.sqrt(electron_eV * const.e / mass) * 100
ion_flux = np.exp(-0.5) * plasma_density * bohm_cm_s
ion_response = deep.open_flux(deep.cosine, bottom_source=True)
ion_gain = deep.mean(ion_response, 0)
binding_eV, attempt_s, sites = 0.1, 1e-13, 1e15
stay_s = attempt_s * np.exp(binding_eV * const.e / (const.k * wall_K))
coverage = flux_in * stay_s / sites
loss = 0.01
lossy_bottom = deep.mean(deep.open_flux(deep.cosine, loss=loss), 0)

print(f"mean cos(theta), gas arrivals: {arrival_cos:.4f}")
print(f"mean cos(theta), cosine emission: {cosine_cos:.4f}")
print(f"mean cos(theta), uniform emission: {uniform_cos:.4f}")
print("CLOSED TRENCH, uniform law (flux ratios, no unit)")
for aspect, bounced, ratio in scan:
    print(f"aspect {aspect:4.0f}: end after one bounce {bounced:.4f},"
          f" steady end/side {ratio:.4f}")
print(f"one-bounce large-aspect estimate at 20: {large_aspect_estimate:.4f}")
print(f"square section, wall-centre flux/mean: {square_centre:.4f}")
print(f"cosine law, aspect 10, largest |flux-1|: {np.max(abs(deep_good-1)):.1e}")
print(f"cycle left height/width: {height_left:.4f}")
print(f"cycle bottom position/width: {x_bottom:.4f}")
print(f"cycle right height/width: {height_right:.4f}")
print(f"cycle ratio, uniform law, panels: {cycle_uniform:.3f}")
print(f"cycle ratio, uniform law, formula: {cycle_formula:.3f}")
print(f"cycle ratio, cosine law: {cycle_cosine:.6f}")
print(f"corner exponent from solution: {slope:.4f}")
print(f"aspect 10, uniform law, end flux/mean: {panel_false[0]:.4f}")
print(f"aspect 10, uniform law, side flux/mean: {panel_false[1]:.4f}")
print(f"same by rays, end and side: {rays_false[0]:.3f}, {rays_false[1]:.3f}")
print(f"cosine rays, end and side: {rays_good[0]:.3f}, {rays_good[1]:.3f}")
print(f"30% mirror rays, end and side: {rays_mirror[0]:.3f}, {rays_mirror[1]:.3f}")
print("OPEN TRENCH, argon example")
print(f"width, depth: {width_nm:.0f} nm, {depth_nm:.0f} nm")
print(f"pressure: {pressure_mtorr:.0f} mTorr")
print(f"gas and wall temperature: {gas_K:.0f} K, {wall_K:.0f} K")
print(f"incident flux = true wall flux: {flux_in:.3e} cm^-2 s^-1")
print(f"false bottom mean/true: {open_bottom:.4f}")
print(f"false sidewall mean/true: {open_side:.4f}")
print(f"false mid-depth sidewall/true: {deep.at(open_false, 1, 5.0):.4f}")
print(f"false bottom centre/true: {deep.at(open_false, 0, 0.5):.4f}")
for cell_nm in (4.0, 0.5):
    cell = deep.corner_mean(open_false, cell_nm / width_nm)
    print(f"false bottom corner cell of {cell_nm:.1f} nm/true: {cell:.4f}")
print(f"false sidewall mean flux: {open_side * flux_in:.3e} cm^-2 s^-1")
print(f"same by rays, bottom and side: {rays_open[0]:.3f}, {rays_open[1]:.3f}")
print("NEGLECTED EFFECTS, rough inputs")
print(f"atom diameter: {diameter_nm:.2f} nm; free path: {free_path_nm:.2e} nm")
print(f"mean flight: {flight_mean * width_nm:.1f} nm (rays),"
      f" {flight_formula * width_nm:.1f} nm (formula)")
print(f"path per visit: {4 * depth_nm:.0f} nm;"
      f" collisions per visit: {4 * depth_nm / free_path_nm:.1e}")
print(f"plasma density: {plasma_density:.0e} cm^-3; Te: {electron_eV:.0f} eV")
print(f"ion flux, collisionless upper estimate: {ion_flux:.2e} cm^-2 s^-1; ion/neutral: {ion_flux/flux_in:.2e}")
print(f"bottom arrivals per ion landing there: {ion_gain:.3f}")
print(f"added bottom flux from ions, upper estimate: {100*ion_gain*ion_flux/flux_in:.2f} %")
print(f"binding: {binding_eV:.1f} eV; attempt time: {attempt_s:.0e} s")
print(f"stay: {stay_s:.1e} s; coverage of {sites:.0e} cm^-2: {coverage:.1e}")
print(f"wall loss {loss:.2f} per hit: true bottom/incident {lossy_bottom:.4f}")
print("done: every assertion held")
```

It prints:

```
mean cos(theta), gas arrivals: 0.6671
mean cos(theta), cosine emission: 0.6669
mean cos(theta), uniform emission: 0.5000
CLOSED TRENCH, uniform law (flux ratios, no unit)
aspect    1: end after one bounce 1.0000, steady end/side 1.0000
aspect    2: end after one bounce 1.2557, steady end/side 1.3369
aspect    5: end after one bounce 1.7287, steady end/side 1.9730
aspect   10: end after one bounce 2.1353, steady end/side 2.6671
aspect   20: end after one bounce 2.5599, steady end/side 3.6319
one-bounce large-aspect estimate at 20: 2.5438
square section, wall-centre flux/mean: 0.7630
cosine law, aspect 10, largest |flux-1|: 1.5e-07
cycle left height/width: 2.0362
cycle bottom position/width: 0.2800
cycle right height/width: 0.6362
cycle ratio, uniform law, panels: 8.236
cycle ratio, uniform law, formula: 8.229
cycle ratio, cosine law: 1.000000
corner exponent from solution: -0.3326
aspect 10, uniform law, end flux/mean: 2.3161
aspect 10, uniform law, side flux/mean: 0.8684
same by rays, end and side: 2.317, 0.869
cosine rays, end and side: 0.999, 1.000
30% mirror rays, end and side: 1.000, 1.000
OPEN TRENCH, argon example
width, depth: 50 nm, 500 nm
pressure: 10 mTorr
gas and wall temperature: 400 K, 300 K
incident flux = true wall flux: 2.779e+18 cm^-2 s^-1
false bottom mean/true: 1.1662
false sidewall mean/true: 0.4181
false mid-depth sidewall/true: 0.3125
false bottom centre/true: 0.9121
false bottom corner cell of 4.0 nm/true: 1.9656
false bottom corner cell of 0.5 nm/true: 3.8513
false sidewall mean flux: 1.162e+18 cm^-2 s^-1
same by rays, bottom and side: 1.168, 0.418
NEGLECTED EFFECTS, rough inputs
atom diameter: 0.37 nm; free path: 6.81e+06 nm
mean flight: 90.9 nm (rays), 90.9 nm (formula)
path per visit: 2000 nm; collisions per visit: 2.9e-04
plasma density: 5e+10 cm^-3; Te: 3 eV
ion flux, collisionless upper estimate: 8.16e+15 cm^-2 s^-1; ion/neutral: 2.94e-03
bottom arrivals per ion landing there: 4.157
added bottom flux from ions, upper estimate: 1.22 %
binding: 0.1 eV; attempt time: 1e-13 s
stay: 4.8e-12 s; coverage of 1e+15 cm^-2: 1.3e-08
wall loss 0.01 per hit: true bottom/incident 0.6853
done: every assertion held
```
